**Loss peak of a damped polar phonon**

For a Lorentz oscillator with natural frequency \(\omega_0\) and damping rate \(\gamma\gg\omega_0\), the imaginary permittivity peaks near \(\omega_0^2/\gamma\), with leading relative correction \(e=(\omega_0/\gamma)^2\). The program integrates the equation of motion after a kick and asserts that the Fourier transform of the motion agrees with the response formula and with the closed-form peak at \(\gamma=5\omega_0\). It also asserts the work absorbed in a driven cycle, a single loss maximum at five damping ratios, and bounds on the peak at six. High-precision root finding tests the series coefficient \(-5\) of \(e^3\), and direct maximization places the absorbed-power peak at \(\omega_0\). For \(\omega_0=70\ \mathrm{cm^{-1}}\) and \(\gamma=350\ \mathrm{cm^{-1}}\), the output gives a loss peak at about \(14.6\ \mathrm{cm^{-1}}\), or 436 GHz. With the rough inputs chosen for neglected effects, a coupled relaxation that also doubles the static permittivity lowers this frequency by about 62%, while a thin interface layer raises it by about 25%.

## Numerical verification

```python
"""Loss peak of a damped polar phonon (Lorentz oscillator).

Result under test: for eps = eps_b + D*w0^2/(w0^2 - w^2 - i*gam*w), the loss
Im(eps) has one maximum, at w_p = (w0^2/gam)*(1 + e - 5 e^3 + ...),
e = (w0/gam)^2, when gam >> w0. The absorbed power, proportional to
w*Im(eps), peaks at w0 instead.
Symbols: w frequency, w0 natural frequency, gam damping rate, D static
strength of the mode, eps_b real background, g = gam/w0.
Time factor exp(-i w t). Tests use w0 = 1; the example uses cm^-1.
"""
import numpy as np
import mpmath as mp
from scipy.constants import c, epsilon_0, pi
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import minimize_scalar, brentq


def response(w, w0, gam):
    """Mode response divided by its static value."""
    return w0**2 / (w0**2 - w**2 - 1j * gam * w)


def find_peak(func, low, high, points=1001):
    """Direct numerical maximization on a logarithmic frequency axis."""
    grid = np.geomspace(low, high, points)
    k = int(np.argmax(func(grid)))
    assert 0 < k < points - 1
    best = minimize_scalar(lambda x: -float(func(np.exp(x))),
                           bounds=(np.log(grid[k - 1]), np.log(grid[k + 1])),
                           method="bounded", options={"xatol": 1e-10})
    return float(np.exp(best.x))


def closed_peak(w0, gam):
    """Derived closed form of the loss-peak frequency."""
    g = gam / w0
    return w0 * np.sqrt((2 - g**2 + np.sqrt(g**4 - 4 * g**2 + 16)) / 6)


# Response from the equation of motion: kick, free decay, Fourier integral.
g_test = 5.0
times = np.linspace(0, 150, 30001)
free = solve_ivp(lambda t, y: [y[1], -g_test * y[1] - y[0]], (0, 150),
                 [0.0, 1.0], t_eval=times, method="DOP853",
                 rtol=1e-10, atol=1e-13)
assert free.success
decay = free.y[0]
for w in (0.05, 0.2, 1.0, 3.0):
    transform = simpson(decay * np.exp(1j * w * times), x=times)
    assert abs(transform - response(w, 1.0, g_test)) < 1e-6
motion_loss = np.vectorize(
    lambda w: simpson(decay * np.sin(w * times), x=times))
motion_peak = find_peak(motion_loss, 0.02, 5.0, 301)
assert abs(motion_peak / closed_peak(1.0, g_test) - 1) < 1e-5

# Work done by a unit cosine force in one steady cycle.
w_drive = 0.3
period = 2 * pi / w_drive
driven = solve_ivp(
    lambda t, y: [y[1], np.cos(w_drive * t) - g_test * y[1] - y[0],
                  np.cos(w_drive * t) * y[1]],
    (0, 9 * period), [0.0, 0.0, 0.0], t_eval=[8 * period, 9 * period],
    method="DOP853", rtol=1e-10, atol=1e-12)
assert driven.success
mean_power = (driven.y[2, 1] - driven.y[2, 0]) / period
assert abs(mean_power - 0.5 * w_drive
           * response(w_drive, 1.0, g_test).imag) < 1e-7

# One maximum, below w0, for weak and strong damping; power peak at w0.
table = []
for g in (0.1, 1.0, 2.0, 5.0, 20.0):
    def loss(w, g=g):
        return response(w, 1.0, g).imag
    slopes = np.sign(np.diff(loss(np.geomspace(1e-4, 1e4, 20001))))
    assert np.count_nonzero(np.diff(slopes)) == 1
    peak = find_peak(loss, 1e-3, 1e3)
    assert peak < 1 and abs(peak / closed_peak(1.0, g) - 1) < 1e-6
    power_peak = find_peak(lambda w: w * loss(w), 1e-3, 1.1e3)
    assert abs(power_peak - 1) < 1e-6
    table.append((g, peak, peak * g))
assert abs(table[0][1] - (1 - 0.1**2 / 8)) < 1e-5

# Strict bounds on the scaled peak frequency.
for g in (1.5, 2.0, 3.0, 5.0, 10.0, 30.0):
    scaled = g * find_peak(lambda w: response(w, 1.0, g).imag, 1e-3, 1e2)
    assert 1 < scaled < 1 / np.sqrt(1 - 2 / g**2)

# Series coefficients from the numerical derivative at high precision.
mp.mp.dps = 40
for g in (20, 40):
    e = mp.mpf(1) / g**2

    def slope(s, e=e):
        return mp.diff(lambda x: x / ((1 - e * x**2)**2 + x**2), s)
    root = mp.findroot(slope, (1 + e / 2, 1 + e))
    assert abs((root - 1 - e) / e**3 + 5) < 0.05
    slow = (1 - mp.sqrt(1 - 4 * e)) / (2 * e)
    assert abs((slow - 1 - e) / e**2 - 2) < 0.05

# Removing inertia puts the peak at w0^2/gam: the cause of the shift.
no_inertia = find_peak(lambda w: (1 / (1 - 1j * g_test * w)).imag, 1e-3, 1e2)
assert abs(no_inertia * g_test - 1) < 1e-6

# Worked example: illustrative values, not fitted to a specific material.
w0, gam, strength, eps_b = 70.0, 350.0, 700.0, 10.0   # cm^-1, cm^-1, 1, 1


def eps(w):
    return eps_b + strength * response(w, w0, gam)


e = (w0 / gam)**2
simple = w0**2 / gam
peak = find_peak(lambda w: eps(w).imag, 0.1, 2000)
height = eps(peak).imag
assert abs(peak / (simple * (1 + e - 5 * e**3)) - 1) < 20 * e**4
assert abs(height / strength - 0.5 * (1 + e)) < e**2
assert abs(eps(w0).imag - strength * w0 / gam) < 1e-9
slow_rate = gam / 2 - np.sqrt(gam**2 / 4 - w0**2)
zero_real = brentq(lambda w: eps(w).real, w0, 150)
to_ghz = 100 * c / 1e9
eps_1ghz = eps(1 / to_ghz)

# Neglected effects, each with rough inputs.
relax_rate, relax_share = 30.0, 0.5      # cm^-1; coupling squared / w0^2


def eps_relax(w):
    coupling = relax_share * w0**2 / (1 - 1j * w / relax_rate)
    return eps_b + strength * w0**2 / (w0**2 - w**2 - 1j * gam * w - coupling)


film_nm, layer_nm, eps_layer = 100.0, 1.0, 30.0
fraction = layer_nm / film_nm


def eps_stack(w):
    return 1 / ((1 - fraction) / eps(w) + fraction / eps_layer)


bath_width = 700.0                       # cm^-1, inverse memory time


def eps_memory(w):
    return eps_b + strength * response(w, w0, gam / (1 - 1j * w / bath_width))


above_curie, warming = 100.0, 10.0       # K; w0^2 grows linearly with T
w0_warm = w0 * np.sqrt(1 + warming / above_curie)
peak_relax = find_peak(lambda w: eps_relax(w).imag, 0.1, 2000)
peak_stack = find_peak(lambda w: eps_stack(w).imag, 0.1, 2000)
peak_memory = find_peak(lambda w: eps_memory(w).imag, 0.1, 2000)
peak_warm = find_peak(lambda w: response(w, w0_warm, gam).imag, 0.1, 2000)
assert peak_relax < peak < peak_stack
assert simple < peak_memory < peak < peak_warm

field_kv_cm = 1.0
field = field_kv_cm * 1e5                # V/m
polarization = epsilon_0 * strength * field * 100       # uC/cm^2
scale_polarization = 20.0               # uC/cm^2, rough ferroelectric scale
nonlinear = (polarization / scale_polarization)**2
heat_capacity = 3.0                     # J/(cm^3 K), rough
power = 0.5 * epsilon_0 * 2 * pi * c * 100 * peak * height * field**2 / 1e6
heating = power / heat_capacity * 1e-9  # K per ns

print("Damping ratio g, peak/w0, peak*gam/w0^2 (all dimensionless):")
for g, ratio, scaled in table:
    print(f"  {g:5.1f}  {ratio:.5f}  {scaled:.5f}")
print(f"Natural frequency w0: {w0:.1f} cm^-1")
print(f"Damping rate gam: {gam:.1f} cm^-1")
print(f"Mode strength D: {strength:.0f}; background: {eps_b:.0f}")
print(f"g = gam/w0: {gam / w0:.2f}; e = (w0/gam)^2: {e:.4f}")
print(f"Simple estimate w0^2/gam: {simple:.3f} cm^-1")
print(f"Loss peak: {peak:.3f} cm^-1 = {peak * to_ghz:.1f} GHz")
print(f"Peak above simple estimate: {100 * (peak / simple - 1):.2f} %")
print(f"Peak / natural frequency: {peak / w0:.4f}")
print(f"Inertia / restoring force at peak: {(peak / w0)**2:.4f}")
print(f"Slow free-decay rate: {slow_rate:.3f} cm^-1")
print(f"Loss at peak: {height:.1f}; loss at w0: {eps(w0).imag:.1f}")
print(f"Loss at peak / loss at w0: {height / eps(w0).imag:.3f}")
print(f"Real permittivity first vanishes at: {zero_real:.1f} cm^-1")
print(f"Loss tangent at loss peak: {height / eps(peak).real:.3f}")
print(f"Loss tangent at 1 GHz: {eps_1ghz.imag / eps_1ghz.real:.5f}")
print("Neglected effects (rough inputs), new loss peak:")
print(f"  relaxation: rate {relax_rate:.0f} cm^-1, share {relax_share:.1f}")
print(f"    peak {peak_relax:.2f} cm^-1, {100*(peak_relax/peak-1):+.1f} %")
print(f"  layer {layer_nm:.0f} nm in {film_nm:.0f} nm, eps {eps_layer:.0f}")
print(f"    peak {peak_stack:.2f} cm^-1, {100*(peak_stack/peak-1):+.1f} %")
print(f"  warming {warming:.0f} K, {above_curie:.0f} K above Curie-Weiss T")
print(f"    peak {peak_warm:.2f} cm^-1, {100*(peak_warm/peak-1):+.1f} %")
print(f"  damping memory, bath width {bath_width:.0f} cm^-1")
print(f"    peak {peak_memory:.2f} cm^-1, {100*(peak_memory/peak-1):+.1f} %")
print(f"Field amplitude inside the material: {field_kv_cm:.1f} kV/cm")
print(f"Static mode polarization: {polarization:.4f} uC/cm^2")
print(f"Rough ferroelectric scale: {scale_polarization:.0f} uC/cm^2")
print(f"Nonlinearity, ratio squared: {nonlinear:.1e}")
print(f"Absorbed power at loss peak: {power:.2e} W/cm^3")
print(f"Rough heat capacity: {heat_capacity:.1f} J/(cm^3 K)")
print(f"Heating rate: {heating:.4f} K/ns")
print("OK")
```

It prints:

```
Damping ratio g, peak/w0, peak*gam/w0^2 (all dimensionless):
    0.1  0.99875  0.09988
    1.0  0.87612  0.87612
    2.0  0.57735  1.15470
    5.0  0.20793  1.03964
   20.0  0.05012  1.00250
Natural frequency w0: 70.0 cm^-1
Damping rate gam: 350.0 cm^-1
Mode strength D: 700; background: 10
g = gam/w0: 5.00; e = (w0/gam)^2: 0.0400
Simple estimate w0^2/gam: 14.000 cm^-1
Loss peak: 14.555 cm^-1 = 436.3 GHz
Peak above simple estimate: 3.96 %
Peak / natural frequency: 0.2079
Inertia / restoring force at peak: 0.0432
Slow free-decay rate: 14.610 cm^-1
Loss at peak: 364.6; loss at w0: 140.0
Loss at peak / loss at w0: 2.604
Real permittivity first vanishes at: 87.5 cm^-1
Loss tangent at loss peak: 1.055
Loss tangent at 1 GHz: 0.00235
Neglected effects (rough inputs), new loss peak:
  relaxation: rate 30 cm^-1, share 0.5
    peak 5.60 cm^-1, -61.5 %
  layer 1 nm in 100 nm, eps 30
    peak 18.13 cm^-1, +24.6 %
  warming 10 K, 100 K above Curie-Weiss T
    peak 16.07 cm^-1, +10.4 %
  damping memory, bath width 700 cm^-1
    peak 14.29 cm^-1, -1.8 %
Field amplitude inside the material: 1.0 kV/cm
Static mode polarization: 0.0620 uC/cm^2
Rough ferroelectric scale: 20 uC/cm^2
Nonlinearity, ratio squared: 9.6e-06
Absorbed power at loss peak: 4.42e+07 W/cm^3
Rough heat capacity: 3.0 J/(cm^3 K)
Heating rate: 0.0147 K/ns
OK
```
